# Appendix: Existence and uniqueness of the neutral Fermi level in an uncompensated n-type semiconductor

## 1. Premises and conventions

A homogeneous semiconductor in thermal equilibrium at a fixed temperature $T>0$ contains several species of donor, $i=1,\dots,m$, and no acceptors. Energies refer to a single electron, $E_F$ is the Fermi level (the electrochemical potential), and $k$ is Boltzmann's constant. All densities are per unit volume. The premises are as follows.

1. The conduction band has a density of states $g_c(E)\ge 0$ that vanishes below the edge $E_c$. The valence band has a density of states $g_v(E)\ge 0$ that vanishes above the edge $E_v<E_c$. Spin is included in both. Each is positive on a set of energies of nonzero measure.
2. The integrals $\int g_c\,e^{-E/kT}dE$ and $\int g_v\,e^{E/kT}dE$ are finite. Nothing else is assumed about the shape of the bands.
3. Donor species $i$ has density $N_i>0$. Each donor is either ionised, in one state of charge $+e$, or neutral, with one bound electron in any of $g_i$ states of energy $E_i$. Donors are independent of one another, and a second bound electron is excluded.
4. $g_c$, $g_v$, $E_i$ and $g_i$ do not depend on $E_F$.

The total donor density is $N=\sum_i N_i$. With the Fermi function

$$f(E)=\frac{1}{1+e^{(E-E_F)/kT}}$$

the densities of electrons and holes are

$$n=\int g_c\,f\,dE,\qquad p=\int g_v\,(1-f)\,dE. \tag{1}$$

The net charge density divided by the elementary charge is

$$Q(E_F)=p+\sum_i N_i^+-n, \tag{2}$$

where $N_i^+$ is the density of ionised donors of species $i$. A neutral Fermi level is a root of $Q$.

## 2. Occupation of a donor

In the grand canonical ensemble the empty donor has weight 1, and each of the $g_i$ occupied states has weight $e^{(E_F-E_i)/kT}$. The partition sum of one donor is therefore

$$Z_i=1+g_i\,e^{(E_F-E_i)/kT}.$$

The probability of finding the electron bound is the occupied part of this sum divided by the whole:

$$f_i=\frac{g_i\,e^{(E_F-E_i)/kT}}{Z_i}=\frac{1}{1+g_i^{-1}e^{(E_i-E_F)/kT}}. \tag{3}$$

The density of ionised donors follows as

$$N_i^+=N_i(1-f_i)=\frac{N_i}{1+g_i\,e^{(E_F-E_i)/kT}}. \tag{4}$$

Differentiating (3) gives

$$\frac{df_i}{dE_F}=\frac{1}{kT}\,\frac{g_i^{-1}e^{(E_i-E_F)/kT}}{\left[1+g_i^{-1}e^{(E_i-E_F)/kT}\right]^2}=\frac{f_i(1-f_i)}{kT}. \tag{5}$$

The degeneracy $g_i$ shifts the occupation curve along the energy axis and leaves the form of (5) unchanged.

## 3. Continuity and monotonicity for general bands

The Fermi function satisfies $\partial f/\partial E_F=f(1-f)/kT$. To differentiate $n$ under the integral sign, an integrable bound independent of $E_F$ is needed. For all $E_F\le b$, with $b$ any fixed energy,

$$0\le g_c\,\frac{f(1-f)}{kT}\le \frac{g_c\,f}{kT}\le\frac{g_c\,e^{-(E-b)/kT}}{kT}.$$

The last expression is integrable by premise 2. Dominated convergence then permits the differentiation for every $E_F<b$, and $b$ is arbitrary. For the holes, the bound $1-f\le e^{(E-a)/kT}$ holds for all $E_F\ge a$ and serves in the same way. Hence

$$kT\frac{dn}{dE_F}=\int g_c f(1-f)\,dE>0,\qquad kT\frac{dp}{dE_F}=-\int g_v f(1-f)\,dE<0. \tag{6}$$

The signs are strict because $f(1-f)>0$ at every finite energy and each density of states is positive on a set of nonzero measure. Combining (5) and (6),

$$-kT\frac{dQ}{dE_F}=\int (g_c+g_v)\,f(1-f)\,dE+\sum_iN_if_i(1-f_i)>0. \tag{7}$$

So $Q$ is differentiable, hence continuous, and strictly decreasing.

## 4. Limits and the single root

Let $C=\int g_c\,dE$ and $V=\int g_v\,dE$ be the total densities of states in the two bands. Each is positive and may be finite or infinite.

**Low Fermi level.** As $E_F\to-\infty$, $f$ decreases to 0 at each energy. Dominated convergence gives $n\to0$, monotone convergence gives $p\to V$, and (4) gives $N_i^+\to N_i$. Therefore $Q\to V+N>0$.

**High Fermi level.** As $E_F\to+\infty$, $f$ increases to 1 at each energy. By the same theorems $n\to C$ and $p\to0$, while $N_i^+\to0$. Therefore $Q\to-C<0$.

A continuous function that is positive at one end and negative at the other has a root by the intermediate value theorem. A strictly decreasing function has at most one. This proves the main statement:

> **Theorem.** Under premises 1 to 4 there is one and only one Fermi level at which $Q(E_F)=0$.

The proof uses the signs of the two limits and does not require them to be infinite. A conduction band of constant density $g_0$ and finite width $W$ shows the difference. With $\eta=(E_F-E_c)/kT$ and $w=W/kT$, integration of (1) gives

$$n=g_0kT\int_0^w\frac{dx}{1+e^{x-\eta}}=g_0kT\,\ln\frac{1+e^{\eta}}{1+e^{\eta-w}}. \tag{8}$$

For $\eta\to\infty$ the logarithm tends to $w$, and $n$ tends to $g_0W$. In this case $Q$ is bounded below by $-g_0W$, and its root exists all the same.

## 5. The Boltzmann case

The further premise is now that $f$ in the conduction band is replaced by $e^{-(E-E_F)/kT}$, and $1-f$ in the valence band by $e^{(E-E_F)/kT}$. The donors keep the occupation (3). Then

$$n=N_c\,e^{(E_F-E_c)/kT},\qquad p=N_v\,e^{(E_v-E_F)/kT}, \tag{9}$$

with the effective densities of states

$$N_c=\int g_c\,e^{-(E-E_c)/kT}dE,\qquad N_v=\int g_v\,e^{-(E_v-E)/kT}dE,$$

which are finite by premise 2.

The replacement has a simple error bound. Since $e^{-(E-E_F)/kT}=f\,[1+e^{-(E-E_F)/kT}]$ and $E\ge E_c$ in the band, at equal $E_F$

$$n_{\text{Fermi}}\le n_{\text{Boltzmann}}\le\left(1+e^{(E_F-E_c)/kT}\right)n_{\text{Fermi}}. \tag{10}$$

From (9), $dn/dE_F=n/kT$ and $dp/dE_F=-p/kT$. With (5), the slope of the charge function becomes

$$\boxed{-kT\frac{dQ}{dE_F}=n+p+\sum_iN_if_i(1-f_i)} \tag{11}$$

The right-hand side is positive, so $Q$ is again continuous and strictly decreasing. The exponentials in (9) make $Q\to+\infty$ for $E_F\to-\infty$ and $Q\to-\infty$ for $E_F\to+\infty$. In the Boltzmann case $Q$ is thus unbounded in both directions, and it has one root.

## 6. Bounds on the electron density

The product of the densities (9) is independent of $E_F$:

$$np=n_i^2,\qquad n_i=\sqrt{N_cN_v}\;e^{-E_g/2kT},\qquad E_g=E_c-E_v. \tag{12}$$

Let $D=\sum_iN_i^+$ be the density of ionised donors at the root. Neutrality reads $n-p=D$. Inserting $p=n_i^2/n$ and multiplying by $n$ gives $n^2-Dn-n_i^2=0$. The product of the two roots of this quadratic is $-n_i^2<0$, so one of them is positive:

$$n=\Phi(D)=\frac D2+\sqrt{\frac{D^2}{4}+n_i^2}. \tag{13}$$

Differentiating $n-n_i^2/n=D$ gives $(1+n_i^2/n^2)\,dn=dD$, or

$$\Phi'(D)=\frac{n}{n+p}>0.$$

So $\Phi$ is strictly increasing. Since $0<f_i<1$ at every finite Fermi level, $0<D<N$. Therefore

$$\boxed{n_i<n<n_+,\qquad n_+=\frac N2+\sqrt{\frac{N^2}{4}+n_i^2}} \tag{14}$$

If the donors are removed, $N=0$ and both bounds coincide with $n=n_i$.

The bounds can be stated for the Fermi level itself. Let $E_{\text{in}}$ be the level at which (9) gives $n=p=n_i$. Then $n=n_ie^{u}$ and $p=n_ie^{-u}$ with $u=(E_F-E_{\text{in}})/kT$, and neutrality becomes $2n_i\sinh u=D$. Hence

$$E_{\text{in}}<E_F<E_{\text{in}}+kT\,\operatorname{arsinh}\frac{N}{2n_i}. \tag{15}$$

This interval contains the root before any donor energy has been specified.

## 7. A narrower interval

Once the donor energies are known, the interval can be tightened. Let $\varepsilon_i=E_c-E_i$ be the binding energy. By (9), $g_ie^{(E_F-E_i)/kT}=n/\kappa_i$, where

$$\kappa_i=\frac{N_c}{g_i}\,e^{-\varepsilon_i/kT}. \tag{16}$$

Equation (4) then expresses the ionised donors through $n$:

$$D(n)=\sum_i\frac{N_i\kappa_i}{n+\kappa_i}. \tag{17}$$

This function is strictly decreasing, whereas $\Phi$ is strictly increasing. From $n<n_+$ it follows that $D(n)>D(n_+)$, and so

$$n>n_-=\Phi(D(n_+)).$$

The same argument applied to $n>n_-$ gives

$$n<n_{++}=\Phi(D(n_-)).$$

Moreover $n_->n_i$ because $D(n_+)>0$, and $n_{++}<n_+$ because $D(n_-)<N$. Both ends have moved inwards.

## 8. The electron density as an eigenvalue

With (12) and (17), neutrality is the equation

$$n=\frac{n_i^2}{n}+\sum_i\frac{N_i\kappa_i}{n+\kappa_i}. \tag{18}$$

It is also the eigenvalue condition of a real symmetric matrix, which provides a second route to the root. For three donor species the matrix is

$$A=\begin{pmatrix}0&n_i&s_1&s_2&s_3\\ n_i&0&0&0&0\\ s_1&0&-\kappa_1&0&0\\ s_2&0&0&-\kappa_2&0\\ s_3&0&0&0&-\kappa_3\end{pmatrix},\qquad s_i=\sqrt{N_i\kappa_i}. \tag{19}$$

Let $\lambda>0$ be an eigenvalue with eigenvector $(v,w_0,w_1,w_2,w_3)$. The lower four rows give $w_0=n_iv/\lambda$ and $w_i=s_iv/(\lambda+\kappa_i)$. Here $v\ne0$, since otherwise the whole vector would vanish. Inserting these components in the first row and dividing by $v$ yields (18) with $n=\lambda$. Conversely, the positive solution of (18) defines an eigenvector through the same formulas.

Equation (18) has one positive solution, because (9) maps the real axis of $E_F$ one to one onto $n>0$ and $Q$ has one root. So $A$ has one positive eigenvalue, its largest, and this eigenvalue is the neutral electron density.

## 9. Illustration: silicon with phosphorus, arsenic and antimony

Consider silicon at 300 K that contains all three donors. The band gap is 1.12 eV (compiled value for this temperature, Wing 2021). The remaining parameters define a model. The effective densities of states are assumed to be $N_c=$ 3 × 10¹⁹ cm$^{-3}$ and $N_v=$ 2 × 10¹⁹ cm$^{-3}$, and the degeneracy is assumed to be $g_i=$ 2 for each donor. The binding energies in the table are assumed as well, and the donor densities are given. The last two columns follow from (16) and from $N_i^+/N_i=\kappa_i/(n+\kappa_i)$ at the root.

| Donor | $N_i$ (cm$^{-3}$) | $\varepsilon_i$ (meV), assumed | $\kappa_i$ (cm$^{-3}$) | Ionised fraction |
|---|---|---|---|---|
| P | 2 × 10¹⁷ | 45 | 2.63 × 10¹⁸ | 0.895 |
| As | 10¹⁷ | 55 | 1.79 × 10¹⁸ | 0.852 |
| Sb | 5 × 10¹⁶ | 40 | 3.19 × 10¹⁸ | 0.912 |

**Bounds.** The total donor density is $N=$ 3.50 × 10¹⁷ cm$^{-3}$, and (12) gives $n_i=$ 9.58 × 10⁹ cm$^{-3}$. By (14), $n$ lies between this $n_i$ and $n_+=$ 3.50 × 10¹⁷ cm$^{-3}$. In energy, (15) places the Fermi level within 450.2 meV above $E_{\text{in}}$. The step of Section 7 narrows the range to

$n_-=$ 3.052 × 10¹⁷ cm$^{-3}$ and $n_{++}=$ 3.103 × 10¹⁷ cm$^{-3}$,

which corresponds to an energy interval $kT\ln(n_{++}/n_-)$ of 0.43 meV.

**Root.** Solving $Q=0$ inside the first interval gives

$n=$ 3.097 × 10¹⁷ cm$^{-3}$, $\quad E_c-E_F=$ 118.2 meV.

The largest eigenvalue of (19) gives the same density. The hole density is $p=n_i^2/n=$ 296 cm$^{-3}$. Of all donors, a fraction 0.885 is ionised. Arsenic, which has the largest binding energy in the model, has the smallest ionised fraction.

**Slope.** At the root, the donor term $\sum_iN_if_i(1-f_i)$ equals 3.55 × 10¹⁶ cm$^{-3}$. Equation (11) then gives $-kT\,dQ/dE_F=$ 3.45 × 10¹⁷ cm$^{-3}$, which is positive as the theorem requires.

**Boltzmann premise.** By (10), the Boltzmann expression for $n$ at this Fermi level exceeds the Fermi integral by at most 1.0% of the latter, whatever the shape of the conduction band that yields the assumed $N_c$.